**Question: Which electron–phonon matrix element belongs to PAW or ultrasoft states when the overlap moves with the atoms?**

I want d → sp interband electron–phonon elements for copper. My states solve a generalised problem, H|n⟩ = ε_n S|n⟩, and both H and S depend on the atomic positions. Three expressions suggest themselves for the coupling from n to m:

(a) ⟨m|∂H − ε_n ∂S|n⟩
(b) ⟨m|∂H − ½(ε_m + ε_n) ∂S|n⟩
(c) the all-electron element ⟨ψ_m|∂K|ψ_n⟩, with K the all-electron Hamiltonian

How are they related, and when may I exchange one for another?

**Answer**

They differ by terms proportional to ε_m − ε_n. They therefore coincide between states of equal energy and in double-delta Fermi-surface sums. For a d → sp pair separated by a finite energy they are in general different numbers, and the difference can be calculated.

**Premises and notation**

- u is a real displacement coordinate with the dimension of a length, and ∂ = d/du at u = 0. Vertices are energies per length. ∂K includes the change of the self-consistent potential.
- T(u) is an invertible, differentiable map from smooth states to all-electron states: |ψ_n⟩ = T|n⟩.
- H = T†KT and S = T†T hold at every u, with K Hermitian.
- The states are normalised by ⟨m|S|n⟩ = δ_mn.

Since T† is invertible, H|n⟩ = ε_n S|n⟩, which reads T†(K − ε_n)T|n⟩ = 0, implies K|ψ_n⟩ = ε_n|ψ_n⟩.

**Step 1: where form (a) comes from**

Differentiate (H − ε_n S)|n⟩ = 0:

(∂H − ε_n ∂S − (∂ε_n) S)|n⟩ + (H − ε_n S)|∂n⟩ = 0.

Project on ⟨m| and use ⟨m|H = ε_m⟨m|S. For m = n and a non-degenerate level, the last term drops out:

∂ε_n = ⟨n|∂H − ε_n ∂S|n⟩.

For ε_m ≠ ε_n, the term with ∂ε_n drops out by orthogonality:

⟨m|S|∂n⟩ = g^R_mn / (ε_n − ε_m), with g^R_mn = ⟨m|∂H − ε_n ∂S|n⟩.  (1)

So (a) is the quantity that mixes smooth states to first order. The superscript R says that the energy of the right-hand state is used.

The ∂S term also removes the dependence on the energy zero. Adding a constant C to K changes H to H + CS, so ∂H gains C∂S, while ε_n ∂S gains the same amount.

**Step 2: relation to the all-electron vertex**

Apply the product rule to H = T†KT and S = T†T:

∂H = (∂T†)KT + T†(∂K)T + T†K(∂T)
∂S = (∂T†)T + T†(∂T)

Define

A_mn = ⟨m|T†(∂T)|n⟩, B_mn = ⟨m|(∂T†)T|n⟩, g^AE_mn = ⟨ψ_m|∂K|ψ_n⟩.

For real u, B_mn is the complex conjugate of A_nm. In the first term of ∂H, K acts to the right on |ψ_n⟩ and gives ε_n. In the third it acts to the left on ⟨ψ_m| and gives ε_m. Hence

⟨m|∂H|n⟩ = g^AE_mn + ε_n B_mn + ε_m A_mn  (2)
⟨m|∂S|n⟩ = A_mn + B_mn  (3)

Subtract ε_n times (3) from (2):

**g^R_mn = g^AE_mn + (ε_m − ε_n) A_mn**  (4)

Subtract ½(ε_m + ε_n) times (3) instead. The coefficient of A becomes ½(ε_m − ε_n) and that of B becomes −½(ε_m − ε_n):

**g^S_mn = g^AE_mn + ½(ε_m − ε_n)(A_mn − B_mn)**  (5)

Here g^S is the symmetrised form (b). No energy denominator was used, so (4) and (5) hold for degenerate states too. They are linear in ∂, so they also hold for a phonon pattern with complex amplitudes. There ∂ is a linear combination of real derivatives, and B is the same combination of the real-displacement B's.

**Step 3: what the extra term means**

The all-electron state changes for two reasons, the smooth state and the map:

|∂ψ_n⟩ = T|∂n⟩ + (∂T)|n⟩.

Project on ⟨ψ_m| = ⟨m|T† and insert (1) and (4), for ε_m ≠ ε_n:

⟨ψ_m|∂ψ_n⟩ = g^R_mn/(ε_n − ε_m) + A_mn = g^AE_mn/(ε_n − ε_m).

Form (a) thus describes the mixing of smooth states, and A restores the motion of the map. Off the equal-energy shell, an all-electron element requires g^R_mn − (ε_m − ε_n)A_mn.

**Step 4: A and ∂S in PAW**

Let φ_i be the all-electron partial waves of the moving atom, χ_i the smooth ones and p_i the projectors. Assume that the partial waves are complete inside non-overlapping spheres, that φ_i = χ_i outside, and that all three sets move rigidly with the atom. Its part of the map is

T = 1 + Σ_i (|φ_i⟩ − |χ_i⟩)⟨p_i|.

Inside the sphere ψ_m = Σ_j φ_j⟨p_j|m⟩. With ⟨ψ_m| on the left of ∂T,

A_mn = Σ_ij ⟨m|p_j⟩ [ ⟨φ_j|∂φ_i − ∂χ_i⟩⟨p_i|n⟩ + ⟨φ_j|φ_i − χ_i⟩⟨∂p_i|n⟩ ].

Rigid motion means that ∂p_i is minus the gradient of p_i along the displacement, and likewise for φ_i and χ_i. The atom's part of the overlap is Σ_ij |p_i⟩q_ij⟨p_j|, where q_ij is the integral of φ_i*φ_j − χ_i*χ_j over the sphere. Translation leaves q_ij unchanged, so

∂S = Σ_ij q_ij (|∂p_i⟩⟨p_j| + |p_i⟩⟨∂p_j|).

If an ultrasoft scheme supplies H and a positive definite S without a map, T = S^½ is one admissible choice. Then K means S^(−½)HS^(−½), and (4) and (5) apply to that K. Calling it the all-electron Hamiltonian would require the map that reconstructs the all-electron states.

**Step 5: equal energies, phonon energies and double deltas**

If ε_m = ε_n, (4) and (5) give g^R = g^S = g^AE. If energy conservation includes the phonon, ε_m − ε_n = ±ħω, and g^R differs from g^AE by ±ħω A_mn. "On shell" therefore has to mean equal electron energies for the three forms to agree for arbitrary A and B.

For squared elements, (4) gives

|g^R|² − |g^AE|² = 2(ε_m − ε_n) Re[(g^AE)* A] + (ε_m − ε_n)²|A|².

In a double-delta sum this is multiplied by δ(ε_m − ε_F) δ(ε_n − ε_F). Write ε_m − ε_n = (ε_m − ε_F) − (ε_n − ε_F) and use xδ(x) = 0. Both terms vanish, provided that the matrix elements are finite and that the sums, weighted with them, are continuous functions of the two energies at ε_F. The same argument with ½(A − B) in place of A covers g^S.

Replace each delta by a normalised Gaussian of standard deviation σ, and take g^AE, A and the densities of states as constant. The linear term then averages to zero by symmetry. The two energies have independent variances σ², so the mean of (ε_m − ε_n)² is 2σ², and the mean of |g^R|² exceeds |g^AE|² by 2σ²|A|².

**Step 6: numbers for a d → sp pair**

Take a two-state model of a d → sp element in copper, with n = d and m = sp. All parameters in this list are assumed and real:

- ε_sp − ε_d = 3 eV, with the energy zero at ε_sp
- g^AE_sp,d = 1.2 eV/Å
- A_sp,d = 0.10 Å⁻¹
- A_d,sp = 0.04 Å⁻¹, which is also B_sp,d

Equations (2) and (3) give the raw derivatives:

⟨sp|∂H|d⟩ = 1.08 eV/Å
⟨sp|∂S|d⟩ = 0.140 Å⁻¹

The three vertices follow:

(a) g^R = 1.50 eV/Å
(b) g^S = 1.29 eV/Å
(c) g^AE = 1.2 eV/Å

In this model, using (a) in place of (c) multiplies the squared interband element by 1.56. Subtracting (ε_sp − ε_d)A_sp,d = 0.300 eV/Å from (a) recovers (c).

Now keep the same g^AE, A and B, but let the final state lie above the initial one by a single phonon energy. For that energy take k_Bθ_D, with the compiled Debye temperature of copper θ_D = 343 K (listed by Wikipedia). This gives k_Bθ_D = 29.6 meV. The difference between (a) and (c) is then 2.96 meV/Å, or 0.246 % of g^AE, compared with 25.0 % for the interband pair. At equal energies it is zero.